# Mott Scattering from Dirac Phase Shifts, with Copper at 1 keV

## A puzzle in the numbers

For 1 keV electrons on a copper atom, the calculated cross section between 30° and 175° is smallest at 101.5°, where it is 112 pm²/sr. The spin-flip part supplies 0.05 % of it. Yet if the speed of light is raised eightfold for the projectile, with its kinetic energy and the atomic potential held fixed, the value at this angle rises by 5 %. At this angle relativity thus matters a hundred times more than the spin flip it causes. To see why, I begin without spin.

Hartree atomic units are used in the algebra. $E$ is the kinetic energy and $V(r)$ a fixed central potential that falls off exponentially at large $r$, like the static potential of a neutral atom. A bare Coulomb tail would need logarithmic phases.

## Stage 1: no spin

The incident wave is
$$e^{ikz}=\sum_l(2l+1)\,i^l j_l(kr)P_l(\cos\theta).$$
Far away $j_l\to\sin(kr-l\pi/2)/kr$. Since $i^le^{-il\pi/2}=1$ and $i^le^{il\pi/2}=(-1)^l$,
$$e^{ikz}\to\frac1{2ikr}\sum_l(2l+1)\left[e^{ikr}-(-1)^le^{-ikr}\right]P_l .$$
The potential turns the radial wave into $\sin(kr-l\pi/2+\delta_l)$. Causality requires the incoming part to stay as it was, so this wave carries a factor $e^{i\delta_l}$, and the outgoing part gains $e^{2i\delta_l}$. What has been added to the plane wave is $f\,e^{ikr}/r$, with
$$f=\frac1{2ik}\sum_l(2l+1)(e^{2i\delta_l}-1)P_l .$$
Limit: if all $\delta_l=0$, nothing scatters.

## Stage 2: Dirac phase shifts

Let the total energy be $W=E+c^2$, and let $\varphi$ and $\chi$ be the upper and lower two-spinors. The Dirac equation reads
$$(E-V)\varphi=c\,\boldsymbol\sigma\cdot\mathbf p\,\chi,\qquad (E-V+2c^2)\chi=c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi .$$
With $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$, the product rule for Pauli matrices gives
$$\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\hat{\mathbf r}\cdot\mathbf p+i\boldsymbol\sigma\cdot(\hat{\mathbf r}\times\mathbf p)=-i\partial_r+\frac ir\boldsymbol\sigma\cdot\mathbf L .$$
Because $\sigma_r^2=1$, it follows that $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$.

From $J^2=L^2+\boldsymbol\sigma\cdot\mathbf L+3/4$, the eigenvalue of $\boldsymbol\sigma\cdot\mathbf L$ is $l$ for $j=l+\frac12$ and $-l-1$ for $j=l-\frac12$. Call it $-(\kappa+1)$. Then $\kappa=-l-1$ in the first case and $\kappa=l$ in the second. The operator $\sigma_r$ keeps $j$ and reverses parity, so it links $\kappa$ to $-\kappa$; phases are chosen such that $\sigma_r\Omega_\kappa=-\Omega_{-\kappa}$.

Put $\varphi=P\Omega_\kappa/r$ and $\chi=iQ\Omega_{-\kappa}/r$. Then
$$\boldsymbol\sigma\cdot\mathbf p\,\varphi=-i\left[\frac{P'}r-\frac P{r^2}+\frac{(\kappa+1)P}{r^2}\right]\sigma_r\Omega_\kappa=\frac ir\left(P'+\frac{\kappa P}r\right)\Omega_{-\kappa}.$$
For $\chi$ the eigenvalue is $\kappa-1$, and
$$\boldsymbol\sigma\cdot\mathbf p\,\chi=\left[\frac{Q'}r-\frac Q{r^2}-\frac{(\kappa-1)Q}{r^2}\right]\sigma_r\Omega_{-\kappa}=-\frac1r\left(Q'-\frac{\kappa Q}r\right)\Omega_\kappa .$$
The radial equations are therefore
$$P'=-\frac{\kappa}rP+\frac{E-V+2c^2}cQ,\qquad Q'=\frac\kappa rQ-\frac{E-V}cP .$$

**Start.** Near a point nucleus $V\to-Z/r$. Inserting $P=P_0r^s$, $Q=Q_0r^s$ gives $(s+\kappa)P_0=(Z/c)Q_0$ and $(s-\kappa)Q_0=-(Z/c)P_0$. Their product gives $s^2=\kappa^2-Z^2/c^2$, and the positive root is the regular solution.

**Finish.** Where $V=0$, differentiate the first equation and replace $(E+2c^2)Q/c$ by $P'+\kappa P/r$:
$$P''=\frac{\kappa P}{r^2}-\frac{\kappa P'}r+\frac\kappa r\left(P'+\frac{\kappa P}r\right)-k^2P=\left[\frac{\kappa(\kappa+1)}{r^2}-k^2\right]P,$$
with $k^2=E(E+2c^2)/c^2$. Both values of $\kappa$ give $\kappa(\kappa+1)=l(l+1)$. The free solutions are thus $u_1=kr\,j_l(kr)$ and $v_1=kr\,y_l(kr)$, with lower partners
$$u_2=\frac{c}{E+2c^2}\left(u_1'+\frac\kappa ru_1\right)$$
and likewise $v_2$. Since $v_1\to-\cos(kr-l\pi/2)$, the combination $(P,Q)\propto\cos\delta\,(u_1,u_2)-\sin\delta\,(v_1,v_2)$ tends to $P\propto\sin(kr-l\pi/2+\delta)$. Hence $Pu_2-Qu_1\propto\sin\delta\,(u_1v_2-u_2v_1)$ and $Pv_2-Qv_1\propto\cos\delta\,(u_1v_2-u_2v_1)$, so
$$\tan\delta_\kappa=\frac{Pu_2-Qu_1}{Pv_2-Qv_1}.$$
I write $\delta_l^+$ for $\kappa=-l-1$ and $\delta_l^-$ for $\kappa=l$. For copper at 1 keV, five channels ($\kappa=\pm1,\pm2,-6$) were also solved by a separate adaptive integration. The largest difference was $2\times10^{-8}$ rad.

**Limit of large $c$.** Let $M=1+(E-V)/2c^2$, so that $2cMQ=P'+\kappa P/r$. The same elimination with $V$ kept gives
$$P''=\left[\frac{l(l+1)}{r^2}-2M(E-V)\right]P+\frac{M'}M\left(P'+\frac\kappa rP\right).$$
As $c\to\infty$, $M\to1$. This becomes the Schrödinger equation, and $\delta_l^+=\delta_l^-$. The first corrections are of order $1/c^2$ and of two kinds. To sort them, write $\kappa=-1-\lambda$, where $\lambda$ is the eigenvalue of $\boldsymbol\sigma\cdot\mathbf L$. The change of $M$, the term in $P'$ and the part $-1$ of $\kappa$ act alike on both $j$. The part $-\lambda$, which is $-l$ for $j=l+\frac12$ and $l+1$ for $j=l-\frac12$, splits them. With weights $l+1$ and $l$ it averages to zero, so to first order it does not shift the mean phase taken with these weights. Here $M'/M\simeq-V'/2c^2$. In an attractive potential that weakens steadily outward $V'>0$, and the channel $\kappa=l$ is pulled in more strongly, so $\delta_l^->\delta_l^+$. Copper shows this for $l=1$: 0.5812 against 0.5495 rad.

## Stage 3: the spin matrix

Each $l$ now has two channels, separated by the projectors
$$\Lambda_l^+=\frac{l+1+\boldsymbol\sigma\cdot\mathbf L}{2l+1},\qquad\Lambda_l^-=\frac{l-\boldsymbol\sigma\cdot\mathbf L}{2l+1}.$$
Inserting the eigenvalues $l$ and $-l-1$ gives 1 and 0 for the first, 0 and 1 for the second. The argument of Stage 1 holds in each channel, so the upper spinor of the scattered wave is $F\xi\,e^{ikr}/r$ for an incident spinor $\xi$, with
$$F=\frac1{2ik}\sum_l(2l+1)\left[(e^{2i\delta_l^+}-1)\Lambda_l^++(e^{2i\delta_l^-}-1)\Lambda_l^-\right]P_l .$$
It remains to let $\mathbf L=-i\mathbf r\times\nabla$ act. With $\cos\theta=\hat{\mathbf k}\cdot\hat{\mathbf r}$, we have $\nabla\cos\theta=(\hat{\mathbf k}-\cos\theta\,\hat{\mathbf r})/r$, and so
$$\mathbf LP_l=-iP_l'\,\hat{\mathbf r}\times\hat{\mathbf k}=i\sin\theta\,P_l'\,\mathbf n,\qquad\mathbf n=\frac{\hat{\mathbf k}\times\hat{\mathbf r}}{\sin\theta}.$$
Here $P_l'$ is the derivative with respect to $\cos\theta$. Collecting terms,
$$F=f-ig\,\boldsymbol\sigma\cdot\mathbf n,$$
$$f=\frac1{2ik}\sum_l\left[(l+1)(e^{2i\delta_l^+}-1)+l(e^{2i\delta_l^-}-1)\right]P_l,$$
$$g=\frac1{2ik}\sum_l\left[e^{2i\delta_l^-}-e^{2i\delta_l^+}\right]\sin\theta\,P_l' .$$

With spin measured along the beam, $\mathbf n=(-\sin\phi,\cos\phi,0)$ and
$$F=\begin{pmatrix}f&-g\,e^{-i\phi}\\ g\,e^{i\phi}&f\end{pmatrix},$$
so $f$ is the direct and $g$ the spin-flip amplitude. The name depends on this axis: spins along $\pm\mathbf n$ do not flip, and scatter with amplitudes $f\mp ig$.

Two limits agree with Stage 1. If $\delta_l^+=\delta_l^-$, then $g=0$ and $f$ is the spinless sum. At 0° and 180° the factor $\sin\theta$ removes $g$; there is no scattering plane to define $\mathbf n$.

## Stage 4: from amplitudes to the cross section

A cross section is a ratio of currents, and a Dirac current involves the lower spinor. For a plane wave along $\hat{\mathbf q}$, and for the outgoing wave far away, where $\hat{\mathbf q}=\hat{\mathbf r}$,
$$\chi=\frac{ck}{E+2c^2}\,\boldsymbol\sigma\cdot\hat{\mathbf q}\,\varphi .$$
The current along $\hat{\mathbf q}$ is
$$c\left(\varphi^\dagger\boldsymbol\sigma\cdot\hat{\mathbf q}\,\chi+\chi^\dagger\boldsymbol\sigma\cdot\hat{\mathbf q}\,\varphi\right)=\frac{2c^2k}{E+2c^2}\,\varphi^\dagger\varphi .$$
The prefactor does not depend on direction or spin, so it cancels. For $\xi^\dagger\xi=1$ this leaves $d\sigma/d\Omega=\xi^\dagger F^\dagger F\xi$. Using $(\boldsymbol\sigma\cdot\mathbf n)^2=1$,
$$F^\dagger F=(f^*+ig^*\boldsymbol\sigma\cdot\mathbf n)(f-ig\,\boldsymbol\sigma\cdot\mathbf n)=|f|^2+|g|^2-2\,\mathrm{Im}(fg^*)\,\boldsymbol\sigma\cdot\mathbf n .$$
An unpolarised beam is an equal mixture of two opposite spins. The average is $\frac12\mathrm{Tr}F^\dagger F$, and $\boldsymbol\sigma\cdot\mathbf n$ has no trace. Therefore
$$\boxed{\frac{d\sigma}{d\Omega}=|f|^2+|g|^2}$$
for a detector that does not sort spins. A beam polarised along $\mathbf n$ keeps the last term; one polarised along its direction of motion does not. For full polarisation along $\mathbf n$ the relative size of the term is the Sherman function $S=-2\,\mathrm{Im}(fg^*)/(|f|^2+|g|^2)$.

**Limit of a weak potential.** The phase-shift sums can be compared with a result that uses no partial waves. Let $H_0$ be the free Dirac Hamiltonian. Since $(W-H_0)(W+H_0)=c^2(\nabla^2+k^2)$, the first-order scattered wave is $(W+H_0)$ acting on the outgoing solution of $c^2(\nabla^2+k^2)\Phi=V\psi_0$, with $\psi_0$ the incident wave. The Green function $-e^{ikR}/4\pi R$, with $R$ the distance from the source point, gives far away
$$-\frac{e^{ikr}}{4\pi c^2r}\,(W+H_0)\,\tilde V\,u,\qquad\tilde V=\int V e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf r}\,d^3r,$$
where $\mathbf k'=k\hat{\mathbf r}$, $H_0$ is taken at $\mathbf k'$, and $u$ is the incident four-spinor. Its lower part is $c\,\boldsymbol\sigma\cdot\mathbf k/(W+c^2)$ times the upper. The upper part of the result is
$$F_B=-\frac{\tilde V}{4\pi c^2}\left[W+c^2+\frac{c^2(\boldsymbol\sigma\cdot\mathbf k')(\boldsymbol\sigma\cdot\mathbf k)}{W+c^2}\right].$$
Now $(\boldsymbol\sigma\cdot\mathbf k')(\boldsymbol\sigma\cdot\mathbf k)=k^2(\cos\theta-i\sin\theta\,\boldsymbol\sigma\cdot\mathbf n)$ and $c^2k^2=(W+c^2)(W-c^2)$, so
$$f_B=-\frac{\tilde V}{4\pi c^2}\left[W+c^2+E\cos\theta\right],\qquad g_B=-\frac{\tilde V}{4\pi c^2}E\sin\theta .$$
With $\beta^2=1-c^4/W^2$, the sum of squares is $(W\tilde V/2\pi c^2)^2[1-\beta^2\sin^2(\theta/2)]$.

The test used $V=\mp0.5\,e^{-kr/5}/r$ at 200 keV, where $\beta^2=0.48$ and the factor $1-\beta^2\sin^2(\theta/2)$ falls to 0.55 at 150°. Half the difference between the amplitudes for the two signs removes second order. At five angles from 20° to 150°, $f$ and $g$ from the phase shifts then agreed with $f_B$ and $g_B$, signs included, within $3\times10^{-4}$ of their values.

**Total cross section.** Let $a=e^{2i\delta_l^+}-1$ and $b=e^{2i\delta_l^-}-1$. Over $\cos\theta$, $\int P_l^2=2/(2l+1)$ and $\int\sin^2\theta\,P_l'^2=2l(l+1)/(2l+1)$, while different $l$ are orthogonal. With the factor $2\pi$ from the azimuth and $1/4k^2$ from the amplitudes, each $l$ contributes $\pi/[(2l+1)k^2]$ times
$$|(l+1)a+lb|^2+l(l+1)|b-a|^2=(2l+1)\left[(l+1)|a|^2+l|b|^2\right],$$
because the cross terms cancel. With $|a|^2=4\sin^2\delta_l^+$ and likewise for $b$,
$$\sigma=\frac{4\pi}{k^2}\sum_l\left[(l+1)\sin^2\delta_l^++l\sin^2\delta_l^-\right]=\frac{4\pi}k\,\mathrm{Im}f(0).$$
The last step uses $\mathrm{Im}[(e^{2i\delta}-1)/2i]=\sin^2\delta$. For copper, integration over angle and the forward amplitude both give 13 269 pm².

## Copper at 1 keV

The static potential comes from the unrestricted Hartree–Fock density of the free atom, with scalar relativistic X2C and an uncontracted def2-TZVP basis without f functions. Electron correlation is absent. The last digits depend on the basis: with uncontracted def2-QZVP, again limited to s, p and d functions, the total cross section moves from 13 269 to 13 260 pm² and both $l=1$ phase shifts fall by $5\times10^{-4}$ rad, while their difference, the minimum at 101.5°, the value at 90° and the 5 % rise keep the digits quoted. Here $k=8.577$ bohr⁻¹, and the sums run to $l=120$.

At 90°, $\sin\theta\,P_l'$ is $1$, $-3/2$ and $15/8$ for $l=1,3,5$, and zero for even $l$. Each term of $g$ is this factor times $e^{i(\delta^-+\delta^+)}\sin(\delta^--\delta^+)/k$. For $l=1$,
$$\frac{\sin(0.0317)}{8.577}\,e^{1.131i}\ \text{bohr}=0.083+0.177i\ \text{pm}.$$
Adding $l=3$ and $5$ gives $0.11+0.18i$ pm, as does the full sum to this precision. The direct amplitude is $9.04+6.93i$ pm. Thus $|f|^2=129.8$ and $|g|^2=0.04$ pm²/sr, together 129.9 pm²/sr, or $1.30\times10^{-4}$ nm²/sr.

The opening puzzle can now be settled. Write $\delta^-=\delta^++\varepsilon$ and let $\bar\delta$ be the mean with weights $l+1$ and $l$. Then $\delta^+=\bar\delta-l\varepsilon/(2l+1)$ and $\delta^-=\bar\delta+(l+1)\varepsilon/(2l+1)$, and to second order
$$(l+1)e^{2i\delta^+}+le^{2i\delta^-}\simeq(2l+1)e^{2i\bar\delta}-\frac{2l(l+1)}{2l+1}\varepsilon^2e^{2i\bar\delta}.$$
The first order has cancelled. For $l=1$, $\varepsilon=0.032$, and the splitting changes $f$ by at most 0.004 pm; higher $l$ add less. At 101.5° $|f|$ is 10.6 pm, so this cannot produce 5 %. Nor can the change of $k$ in the prefactor, about $E/4c^2=0.05$ %. What remains is the relativistic shift of the mean phases, from the terms in Stage 2 that act alike on both $j$. They enter $f$ at order $1/c^2$, whereas $|g|^2$ is of order $1/c^4$. The scaling of $g$ was tested with $E$ and $V$ fixed: going from four to eight times the true $c$ reduced the root of the angle-integrated $|g|^2$ by a factor of 4.003.

Spin is easier to see in the asymmetry, which is linear in $g$. Near 120° $|g|^2$ is 0.03 % of the cross section, but $|S|$ reaches 0.032.

Unscreened Rutherford scattering, $(2ZW/c^2q^2)^2$ with $q=2k\sin(\theta/2)$, is a poor substitute here. The Mott value is 0.06 of it at 30°, 0.30 at 90° and 4.1 times it at 180°. The backward excess is not a spin-flip effect, since $g=0$ there.

## Beside a real copper film

Consider 1 keV electrons entering a copper film. With a rough lattice constant of 0.36 nm, the free-atom cross sections give an elastic mean free path of 0.88 nm and a transport mean free path of 3.7 nm. A metal film breaks the free-atom assumption. A muffin-tin potential cuts off the atomic tail. Built by adding the overlap of one neighbour and cutting at the touching-sphere radius, it lowers the total cross section by 16 %. Omitting the overlap, or cutting at the Wigner–Seitz radius, gives 9 to 13 %. In each case the elastic path becomes about 1.0 nm. The transport cross section, which weights by $1-\cos\theta$, falls by at most 0.2 %.

Exchange with the target electrons, estimated by the Furness–McCarthy potential, raises the total and transport cross sections by 3 % and the value at 90° by 5 %. At 101.5° the rise is 4.5 %, comparable in size with the relativistic effect discussed above. Using a nonrelativistic target density changes the listed quantities by at most 0.4 %.

Inelastic loss is less certain. A rough inelastic mean free path of 1.6 nm, taken as uniform over one atomic sphere, implies a loss of 16 % along its diameter. This is a crude figure for how much elastic scattering through wide angles could be depleted; absorption concentrated near the nucleus would deplete it more. The figure should not be applied to the total elastic cross section, because absorption also changes the wave in the forward direction. A transport simulation that samples inelastic events separately should not subtract this loss again.

Atoms are also treated as independent scatterers. At 300 K, with a rough Debye temperature of 340 K, the Debye–Waller factor at 90° is 0.04 (0.02 if 315 K is taken instead), so interference is weak there once averaged over many randomly oriented grains and over a few degrees of scattering angle. Within a single grain it can still be marked in particular directions, because neighbouring atoms add up and vibrate partly together. Near the forward direction it is not weak either. Diffraction and channelling in crystalline grains lie outside the model. Nuclear recoil takes at most 0.035 eV. Polarisation of the atom by the projectile is omitted and has not been sized; being long-ranged, it should matter mainly at small angles. The numerical output follows.

## Computed values

```
Kinetic energy: 1000 eV = 36.7493 hartree; k = 8.5773 1/bohr
Speed of light: 137.0360 a.u.; highest l: 120; matching radius: 16 bohr
Cu UHF energy, nonrelativistic / X2C: -1638.926 / -1653.136 hartree
Phase shifts modulo pi (rad): l, j=l+1/2, j=l-1/2
  0   -0.99325      none
  1    0.54951   0.58123
  2   -0.79455  -0.78728
  3    1.47908   1.48157
  4    0.94786   0.94900
  5    0.62799   0.62858
  10   0.14431   0.14438
  20   0.02515   0.02515
theta(deg), f(pm), g(pm), dsigma/dOmega(pm2/sr), |g|^2 share(%), ratio to Rutherford
   30 -34.731+17.627j 0.004+0.060j 1516.98 0.000 0.062
   60 6.055-17.163j 0.070+0.081j 331.24 0.003 0.190
   90 9.044+6.931j 0.107+0.178j 129.87 0.033 0.297
  120 -9.083+8.592j 0.064+0.216j 156.37 0.032 0.805
  150 -18.449-1.289j 0.018+0.142j 342.04 0.006 2.727
  180 -20.291-6.067j 0.000+0.000j 448.52 0.000 4.107
Smallest cross section, 30 to 175 deg: 112.371 pm2/sr at 101.50 deg
  share of |g|^2 there: 0.05 %; Sherman function there: -0.0106
Largest |Sherman function|, 30 to 175 deg: 0.0321 at 119.50 deg
Total cross section, angular quadrature: 13269.37 pm2
Total cross section, optical theorem: 13269.37 pm2
Transport cross section: 3165.60 pm2
Share of |g|^2 in total: 0.0027 %
Share scattered beyond 90 deg: 9.52 %
Rough fcc lattice constant: 0.36 nm; atom density: 85.73 1/nm3
Elastic mean free path: 0.879 nm; transport: 3.685 nm
Changes (%): total, transport, dsigma at 90 deg, dsigma at the smallest value's angle
  exchange with target electrons: 2.97, 2.91, 4.94, 4.52
  muffin-tin solid: -15.76, -0.22, -0.39, -0.51
  nonrelativistic target density: 0.36, 0.29, 0.41, 0.22
  projectile with c raised 8-fold: -0.13, -0.56, 3.27, 5.04
Rough inelastic mean free path: 1.6 nm; loss across one atomic sphere: 16.1 %
Largest nuclear recoil energy: 0.0346 eV
Debye-Waller factor at 90 deg, 300 K, rough Debye temperature 340 K: 0.0440
Test: largest phase-shift deviation from adaptive integration: 1.8e-08 rad
Test: Yukawa Z = 0.5, 200 keV, beta^2 = 0.4835, largest relative deviation from Born: 2.7e-04
Test: spin-flip amplitude ratio when c doubles (4c to 8c): 4.0034
```
